# Order by order: ADC(1), ADC(2) and ADC(3) in two-orbital models

## Problem

Two electrons occupy a two-orbital system with an even orbital $g$ and an odd orbital $u$, both real. The reference is the restricted (closed-shell) Hartree-Fock state $g^2$; it is used throughout, also at stretched bonds or strong repulsion, where a determinant that is not closed-shell can lie lower. Minimal-basis H$_2$ and the symmetric Hubbard dimer are of this kind.

Evaluate the algebraic diagrammatic construction, ADC($n$), for $n=1,2,3$. Through which order in the interaction is each scheme exact for the single excitation $g\to u$, and for the double excitation $g^2\to u^2$?

**Conventions.** Energies are in Ry and lengths in bohr, so the repulsion is $2/r_{12}$. With $(pq|rs)$ the repulsion integrals and $h_p$ the one-electron energies,
$$J_{pq}=(pp|qq),\qquad K=(gu|gu),\qquad \varepsilon_g=h_g+J_{gg},\qquad \varepsilon_u=h_u+2J_{gu}-K .$$
Let $F$ be the Fock operator, with eigenvalues $\varepsilon_g,\varepsilon_u$, and let
$$H(\lambda)=F+\lambda(H-F).$$
"Order" means power of $\lambda$ at fixed $F$; the physical system has $\lambda=1$. "Exact" means diagonalization within the two orbitals. This leaves out all other orbitals, so it is not a prediction of experiment.

**Definition of ADC.** Let single and double excitation operators act on the correlated ground state $\Psi_0$. Orthogonalize the results to $\Psi_0$, orthonormalize the singles, then orthogonalize the double to them and normalize it. In these intermediate states form the matrix $M$ of $H(\lambda)-E_0(\lambda)$ and expand it in $\lambda$. ADC($n$) keeps the singles block through order $n$, the singles-doubles coupling through order $n-1$, and the doubles block through order $n-2$. ADC(1) thus has no doubles.

## A tempting solution

The configuration $g\to u$ is odd, while $g^2$ and $u^2$ are even. The Hamiltonian conserves parity, so the singly excited singlet $|S\rangle$ couples to neither. Its matrix is a single number, the energy of $|S\rangle$ above the Hartree-Fock state.

The energies of the two configurations are
$$\langle S|H|S\rangle=h_g+h_u+J_{gu}+K,\qquad \langle g^2|H|g^2\rangle=2h_g+J_{gg}.$$
With $\Delta=\varepsilon_u-\varepsilon_g=h_u-h_g+2J_{gu}-K-J_{gg}$, their difference is
$$h_u-h_g-J_{gg}+J_{gu}+K=\Delta+2K-J_{gu}.$$
This is first order in the interaction. Since no double excitation is available to correct it, ADC(1), ADC(2) and ADC(3) should coincide and all be exact.

For H$_2$ in the STO-3G basis at 1.4 bohr, $\Delta=2.497$, $K=0.3625$ and $J_{gu}=1.327$ Ry. The result is $2.497+0.725-1.327=1.895$ Ry. Diagonalization gives 1.936 Ry, so the argument fails by 0.041 Ry.

## Where it fails

The state $|S\rangle$ is indeed an exact eigenstate. But an excitation energy is a difference, and the lower state is not $g^2$: the ground state mixes $g^2$ with $u^2$ and is lowered by correlation. The missing 0.041 Ry is this lowering. In ADC it enters the singles block itself, through $E_0$, and needs no coupling to a double excitation.

## The right solution

**Ground state.** The energy of $u^2$ above $g^2$ at $\lambda=1$ is
$$2(h_u-h_g)+J_{uu}-J_{gg}.$$
Eliminating $h_u-h_g$ by means of $\Delta$ gives $D+W$, where
$$D=2\Delta,\qquad W=J_{gg}+J_{uu}-4J_{gu}+2K .$$
The part $D$ comes from $F$, and $W$ from $H-F$. The coupling $\langle g^2|H|u^2\rangle=K$ comes wholly from $H-F$. Measured from $\langle g^2|H(\lambda)|g^2\rangle$, the even block is therefore
$$\begin{pmatrix}0&\lambda K\\ \lambda K&A\end{pmatrix},\qquad A=D+\lambda W .$$
For $\Psi_0=\cos\theta\,|g^2\rangle-\sin\theta\,|u^2\rangle$ the energy is
$$A\sin^2\theta-2\lambda K\sin\theta\cos\theta=\tfrac12A-\tfrac12A\cos2\theta-\lambda K\sin2\theta .$$
It is lowest at $\tan2\theta=2\lambda K/A$ (for $A>0$, on the branch $\theta\to0$ as $\lambda\to0$), which gives the correlation energy
$$E_c=\tfrac12\left[A-\sqrt{A^2+4\lambda^2K^2}\right].$$

**Intermediate states.** The singlet excitation operator is $C_S=(u^\dagger_\uparrow g_\uparrow+u^\dagger_\downarrow g_\downarrow)/\sqrt2$. It annihilates $u^2$, which has no electron in $g$, so $C_S\Psi_0=\cos\theta\,|S\rangle$. This is orthogonal to $\Psi_0$ by parity, and normalization leaves $|S\rangle$. The triplet operator, with a minus sign between its two terms, likewise gives the triplet configuration $|T\rangle$, whose energy is $h_g+h_u+J_{gu}-K$. Singlet and triplet do not mix, and parity removes the coupling to the double. Each spin sector is thus a scalar:
$$\omega_S=\Delta+\lambda(2K-J_{gu})-E_c,\qquad \omega_T=\Delta-\lambda J_{gu}-E_c .$$

**Expansion.** From $\sqrt{A^2+4\lambda^2K^2}=A+2\lambda^2K^2/A-2\lambda^4K^4/A^3+\dots$ follows
$$-E_c=\frac{\lambda^2K^2}{A}-\frac{\lambda^4K^4}{A^3}+\dots$$
Inserting $1/A=(1/D)(1-\lambda W/D+\lambda^2W^2/D^2-\dots)$ gives
$$-E_c=\lambda^2\frac{K^2}{D}-\lambda^3\frac{K^2W}{D^2}+\lambda^4\frac{K^2(W^2-K^2)}{D^3}+\dots$$
At $\lambda=1$ the singlet energies are therefore
$$\begin{aligned}
\text{ADC(1)}&=\Delta+2K-J_{gu},\\
\text{ADC(2)}&=\text{ADC(1)}+K^2/D,\\
\text{ADC(3)}&=\text{ADC(2)}-K^2W/D^2 .
\end{aligned}$$
For the triplet, $2K-J_{gu}$ is replaced by $-J_{gu}$. Each scheme is exact through its nominal order, and its error begins at order $n+1$ unless that coefficient vanishes.

**Transition moment.** The dipole operator contains $z_{gu}\sum_\sigma(u^\dagger_\sigma g_\sigma+g^\dagger_\sigma u_\sigma)$. Acting on either $g^2$ or $u^2$, it produces $\sqrt2\,z_{gu}|S\rangle$. Hence
$$f=\sqrt2\,z_{gu}(\cos\theta-\sin\theta).$$
With $\theta=\frac12\arctan(2\lambda K/A)$,
$$\theta=\lambda\frac KD-\lambda^2\frac{KW}{D^2}+\lambda^3\left(\frac{KW^2}{D^3}-\frac{4K^3}{3D^3}\right)+\dots$$
Inserting this in $\cos\theta-\sin\theta=1-\theta-\theta^2/2+\theta^3/6+\dots$ gives
$$\frac{f}{\sqrt2z_{gu}}=1-\lambda\frac KD+\lambda^2\frac{KW-\frac12K^2}{D^2}+\lambda^3\frac{-KW^2+K^2W+\frac32K^3}{D^3}+\dots$$
If ADC($n$) keeps this amplitude through order $n$, as is done here, the moment has the same nominal accuracy as the energy.

**Double excitation.** The double operator turns $\Psi_0$ into $\cos\theta\,|u^2\rangle$. Orthogonalized to $\Psi_0$ and normalized, this becomes $\sin\theta\,|g^2\rangle+\cos\theta\,|u^2\rangle$, the upper eigenstate of the even block. Its excitation energy is the splitting of that block,
$$\omega_D=\sqrt{A^2+4\lambda^2K^2}=D+\lambda W+O(\lambda^2).$$
The doubles block is kept only through order $n-2$, so ADC(2) gives $D$ and ADC(3) gives $D+W$. The nominal order thus belongs to the single excitations. The double is exact through order 0 in ADC(2) and order 1 in ADC(3). If $W=0$, as in the Hubbard dimer below, ADC(2) already reaches order 1. Both schemes miss the second-order term $2\lambda^2K^2/D$.

## H$_2$ at 1.4 bohr

The remaining integrals are $J_{gg}=1.3492$ and $J_{uu}=1.3950$ Ry, so $W=-1.839$ Ry, and $D=4.994$ Ry. The two correlation terms are
$$\frac{K^2}{D}=\frac{0.3625^2}{4.994}=0.0263,\qquad -\frac{K^2W}{D^2}=0.0263\times\frac{1.839}{4.994}=0.0097\ \text{Ry}.$$

| | singlet (Ry) | triplet (Ry) | double (Ry) | moment (bohr) |
|---|---|---|---|---|
| ADC(1) | 1.895 | 1.170 | absent | 1.221 |
| ADC(2) | 1.921 | 1.196 | 4.994 | 1.182 |
| ADC(3) | 1.931 | 1.206 | 3.155 | 1.168 |
| exact | 1.936 | 1.211 | 3.237 | 1.160 |

In eV the singlet values are 25.78, 26.14 and 26.27, against 26.34 from diagonalization. These numbers belong to the two-orbital model and are far from the basis-set limit: diagonalization in the aug-cc-pVTZ basis moves the singlet to 0.94 Ry (12.7 eV), the triplet to 0.78 Ry and the moment to 0.97 bohr, shifts much larger than the ADC errors of the single excitations in the table. The double excitation in ADC(2) is too high by 1.76 Ry, mainly because its two electrons are promoted without the first-order interaction correction $W=-1.839$ Ry; the higher orders together add back 0.082 Ry.

Small errors at $\lambda=1$ do not establish an order; the scaling of the error does. When $\lambda$ is halved from 0.04 to 0.02, an error of order $n+1$ must fall by about $2^{n+1}$. The singlet errors fall by factors of 4.03, 8.06 and 16.1 for $n=1,2,3$. The numerical check tests this scaling against diagonalization.

The order count also holds if the bare repulsion is scaled by $s$ at fixed $h_g,h_u$. Parity fixes the orbitals, and $D$ tends to $2(h_u-h_g)$, which is positive here. The omitted terms contain at least $n+1$ factors of $sK$, $sW$ over powers of this finite $D$, so they are $O(s^{n+1})$.

## The Hubbard dimer

For hopping $t$ and on-site repulsion $U$, the orbitals are $(|1\rangle\pm|2\rangle)/\sqrt2$ in terms of the site orbitals, with $h_g=-t$, $h_u=t$. Each of $J_{gg},J_{uu},J_{gu},K$ equals $U\times2\times\frac14=U/2$. Then
$$\Delta=2t+U-\tfrac U2-\tfrac U2=2t,\qquad D=4t,\qquad W=\tfrac U2(1+1-4+2)=0 .$$
The third-order term vanishes, and for the singlet
$$\text{ADC(2)}=\text{ADC(3)}=2t+\frac U2+\frac{U^2}{16t}.$$
ADC(2) is here exact through third order, one better than its nominal order. For $U=2t$ the three schemes give $3t$, $3.25t$ and $3.25t$; the exact value is $\frac U2+\frac12\sqrt{16t^2+U^2}=3.236t$.

## What the block orders do

With parity, the single excitation never uses the doubles block. If the two sites have unequal energies, parity is lost and the singlet single and double excitations couple. For weak coupling, the single-excitation energy is
$$\omega\simeq M_{SS}+\frac{M_{SD}^2}{M_{SS}-M_{DD}} .$$
The coupling $M_{SD}$ starts at order $\lambda$, and the denominator starts at $\Delta-D=-\Delta\neq0$. An error of order $\lambda^n$ in $M_{SD}$, or of order $\lambda^{n-1}$ in $M_{DD}$, therefore changes $\omega$ only at order $\lambda^{n+1}$. This is why the lower block orders suffice.

For site energies $\pm t/2$ and $U=2t$, the program finds singlet error exponents of 2.3, 3.2 and 4.0 for ADC(1), ADC(2) and ADC(3), estimated from $\lambda=0.04$ and $0.02$. The leading orders are 2, 3 and 4; the excess comes from small leading coefficients, the errors (ADC minus exact) being $0.0067t\,\lambda^2+0.087t\,\lambda^3+\dots$ for ADC(1) and $-0.013t\,\lambda^3-0.090t\,\lambda^4+\dots$ for ADC(2). Removing the double from ADC(2) reduces its exponent from 3.2 to 2.0: second-order exactness is then lost.

## Order is not convergence

With parity, the square root in $E_c$ has branch points where $D+\lambda W=\pm2i\lambda K$. The series in $\lambda$ therefore converges for
$$|\lambda|<\lambda_c=\frac{D}{\sqrt{W^2+4K^2}} .$$
At 1.4 bohr $\lambda_c=2.53$, and the physical point $\lambda=1$ lies well inside. At 4.0 bohr $\lambda_c=0.96$, and the full series diverges at $\lambda=1$. The first three schemes nevertheless still approach the exact singlet energy there: 0.728, 0.931 and 1.075 Ry, against 1.093 Ry. The next order is worse: adding the fourth-order term gives 1.147 Ry, an error of 0.054 Ry against 0.018 Ry at third order. The double fares worse: it goes from 1.383 Ry in ADC(2) to 0.404 Ry in ADC(3), against 1.135 Ry. The triplet has the same errors as the singlet, since both contain the same $-E_c$, but its energy is so small that it comes out negative in ADC(1) and ADC(2), $-0.33$ and $-0.13$ Ry against $+0.033$ Ry; at this bond length an unrestricted determinant lies 0.35 Ry below the closed-shell reference. Divergence of the series need not prevent the lowest orders from improving for a given state, but it does mean that continuing the expansion cannot converge to the answer.

## Calculated quantities

```
H2 STO-3G, bond length 1.4 bohr
orbital energies g, u: -1.15641, 1.34054 Ry
Jgg, Juu: 1.34919, 1.39499 Ry
Jgu, K: 1.32713, 0.36252 Ry
gap, D, W: 2.49694, 4.99388, -1.83930 Ry
exact correlation energy in basis: -0.04112 Ry
singlet terms, orders 0-3: 2.49694, -0.60210, 0.02632, 0.00969 Ry
relative moment terms, orders 0-3: 1.00000, -0.07259, -0.02937, -0.01121
orbital moment |z_gu|: 0.93102 bohr
ADC(1) singlet: 1.89485 Ry = 25.781 eV, error -0.04112 Ry
ADC(1) triplet: 1.16981 Ry; moment 1.22108 bohr
ADC(2) singlet: 1.92116 Ry = 26.139 eV, error -0.01481 Ry
ADC(2) triplet: 1.19613 Ry; moment 1.18241 bohr
ADC(2) double excitation: 4.99388 Ry
ADC(3) singlet: 1.93085 Ry = 26.271 eV, error -0.00512 Ry
ADC(3) triplet: 1.20582 Ry; moment 1.16764 bohr
ADC(3) double excitation: 3.15458 Ry
exact singlet: 1.93597 Ry = 26.340 eV
exact triplet: 1.21094 Ry = 16.476 eV
exact double: 3.23683 Ry = 44.039 eV
exact singlet moment: 1.15986 bohr
convergence radius lam_c: 2.5259
ADC(1) singlet error at lam=0.04, 0.02: 4.273e-05, 1.060e-05 Ry
  exponents singlet, triplet, moment: 2.011, 2.011, 2.011; bare scaling 2.000
ADC(2) singlet error at lam=0.04, 0.02: 6.292e-07, 7.809e-08 Ry
  exponents singlet, triplet, moment: 3.010, 3.010, 3.010; bare scaling 2.982
  exponent double excitation: 0.999
ADC(3) singlet error at lam=0.04, 0.02: 8.904e-09, 5.527e-10 Ry
  exponents singlet, triplet, moment: 4.010, 4.010, 4.010; bare scaling 3.964
  exponent double excitation: 2.011
H2 at 4.0 bohr, singlet ADC(1), ADC(2), ADC(3): 0.72801, 0.93127, 1.07515 Ry
  exact 1.09341 Ry; lam_c 0.9584
Hubbard dimer t=1.0, U=2.0: singlet ADC(1), ADC(2), ADC(3): 3.00000, 3.25000, 3.25000 t
  exact 3.23607 t; lam_c 2.0000
  ADC(2) error exponent 4.000
unequal sites, bias 1.0 t: first-order single-double coupling 0.67466 t
  ADC(1) exponents singlet, triplet, moment: 2.262, 1.998, 1.913
  ADC(2) exponents singlet, triplet, moment: 3.165, 2.998, 2.989
  ADC(3) exponents singlet, triplet, moment: 4.008, 3.862, 4.070
  ADC(2) without the double, singlet exponent: 2.011
```
